# Electrothermal Turnover with a Square-Root Voltage-Lowered Activation Barrier: verification in Python

```python
"""
Result under test: a device with current
    I = G V (T/T0)^n exp(-(E - b sqrt(V)) / (kB T)),   n = 0 in the main case,
and heat balance T - T0 = R I V has dV/dI = 0 exactly where
    (E - b sqrt(V)) (T - T0) = kB T^2.
E: barrier (eV); b: lowering coefficient (eV/V^0.5); G: conductance prefactor (S);
R: thermal resistance (K/W); T0: ambient temperature (K); kB in eV/K.
Example: NbO2 threshold switch with rough typical parameters.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw

q, eps0, hbar, m_e = const.e, const.epsilon_0, const.hbar, const.m_e
kB = const.k / q
Device = namedtuple("Device", "E b G R T0 n")


def barrier(V, dev):
    return dev.E - dev.b * np.sqrt(V)


def current(V, T, dev):
    return dev.G * V * (T / dev.T0) ** dev.n * np.exp(-barrier(V, dev) / (kB * T))


# ---- road 1: fixed-current sweep, no use of the turnover condition ----
def voltage_at_current(I, dev):
    top = (dev.E / dev.b) ** 2 if dev.b > 0 else 50.0
    return brentq(lambda V: np.log(current(V, dev.T0 + dev.R * I * V, dev) / I),
                  1e-9, top, xtol=1e-14, rtol=1e-13)


def slope(log_I, dev, step=1e-3):
    upper = voltage_at_current(np.exp(log_I + step), dev)
    lower = voltage_at_current(np.exp(log_I - step), dev)
    return (upper - lower) / (2 * step)


def turnovers_by_sweep(dev):
    grid = np.linspace(np.log(1e-7), np.log(1e-2), 120)
    slopes = [slope(g, dev) for g in grid]
    found = []
    for i in range(len(grid) - 1):
        if slopes[i] * slopes[i + 1] < 0:
            I = np.exp(brentq(slope, grid[i], grid[i + 1], args=(dev,), xtol=1e-10))
            V = voltage_at_current(I, dev)
            found.append((V, dev.T0 + dev.R * I * V, I))
    return found


# ---- road 2: derived formulas ----
def turnover_temperature(delta, T0, sign):
    root = np.sqrt(max(delta**2 - 4 * kB * T0 * delta, 0.0))
    return (delta + sign * root) / (2 * kB)


def turnover_by_formula(dev, sign=-1):
    """sign=-1: threshold (voltage maximum); sign=+1: voltage minimum."""
    if dev.b == 0:
        T = turnover_temperature(dev.E, dev.T0, sign)
        rise = T - dev.T0
        V = np.sqrt(rise * np.exp(T / rise) / (dev.G * dev.R))
    else:
        def mismatch(V):
            T = turnover_temperature(barrier(V, dev), dev.T0, sign)
            rise = T - dev.T0
            return np.log(dev.G * dev.R * V**2 / rise) - T / rise
        V_limit = ((dev.E - 4 * kB * dev.T0) / dev.b) ** 2
        V = brentq(mismatch, 1e-6, V_limit * (1 - 1e-12), xtol=1e-13)
        T = turnover_temperature(barrier(V, dev), dev.T0, sign)
    return V, T, (T - dev.T0) / (dev.R * V)


def voltage_at_temperature(T, E, b, GR, T0, k):
    a = b / (4 * k * T)
    return (lambertw(a * ((T - T0) * np.exp(E / (k * T)) / GR) ** 0.25).real / a) ** 2


# ---- example device (rough typical values) ----
thickness, diameter = 20e-9, 100e-9
area = np.pi * diameter**2 / 4
sigma0, eps_r = 3.0e4, 45.0                      # S/m, relative permittivity


def lowering_coefficient(permittivity):
    return np.sqrt(q / (np.pi * eps0 * permittivity * thickness))


dev = Device(0.25, lowering_coefficient(eps_r), sigma0 * area / thickness,
             1e6, 300.0, 0.0)

# Test: sweep against formulas, both turnovers, several devices
sweep = turnovers_by_sweep(dev)
assert len(sweep) == 2
for numeric, sign in zip(sweep, (-1, 1)):
    assert np.allclose(numeric, turnover_by_formula(dev, sign), rtol=1e-5)
for other in (dev._replace(E=0.30, T0=350.0), dev._replace(b=dev.b / 2),
              dev._replace(b=0.0), dev._replace(R=3e5)):
    assert np.allclose(turnovers_by_sweep(other)[0], turnover_by_formula(other), rtol=1e-5)
V_sw, T_sw, I_sw = sweep[0]
ratio_lowered = barrier(V_sw, dev) * (T_sw - dev.T0) / (kB * T_sw**2)
ratio_bare = dev.E * (T_sw - dev.T0) / (kB * T_sw**2)
assert abs(ratio_lowered - 1) < 1e-5 and abs(ratio_bare - 1) > 0.1

V_th, T_th, I_th = turnover_by_formula(dev)
V_min, T_min, I_min = turnover_by_formula(dev, 1)
delta_th = barrier(V_th, dev)

# Test: explicit Lambert curve against the fixed-current solution
curve = []
for I in (10e-6, 30e-6, 100e-6, 300e-6):
    V = voltage_at_current(I, dev)
    T = dev.T0 + dev.R * I * V
    assert np.isclose(voltage_at_temperature(T, dev.E, dev.b, dev.G * dev.R, dev.T0, kB),
                      V, rtol=1e-8)
    curve.append((I, V, T))

# Test: number of extrema against the existence criterion (units kB = T0 = 1)
rng = np.random.default_rng(4)
with_turnover = without_turnover = 0
for _ in range(400):
    E, b, GR = rng.uniform(3, 12), rng.uniform(0.1, 3), 10 ** rng.uniform(-1, 4)
    margin = (E - b * np.sqrt(voltage_at_temperature(2.0, E, b, GR, 1.0, 1.0))) / 4 - 1
    if abs(margin) < 0.02:                       # extrema too close for the grid
        continue
    T_grid = 1 + np.geomspace(1e-3, max(1.5 * E, 3.0), 4000)
    change = np.sign(np.diff(voltage_at_temperature(T_grid, E, b, GR, 1.0, 1.0)))
    extrema = np.count_nonzero(np.diff(change))
    assert extrema == (2 if margin > 0 else 0)
    with_turnover += margin > 0
    without_turnover += margin < 0
assert with_turnover > 20 and without_turnover > 20
V_2T0 = voltage_at_temperature(2 * dev.T0, dev.E, dev.b, dev.G * dev.R, dev.T0, kB)

# Test: series for the threshold temperature at small x = kB T0 / barrier
x_small = 0.01
ratio_T = turnover_temperature(kB * 300.0 / x_small, 300.0, -1) / 300.0
assert abs((ratio_T - 1 - x_small - 2 * x_small**2) / x_small**3 - 5) < 0.2
x_th = kB * dev.T0 / delta_th
T_series = dev.T0 * (1 + x_th + 2 * x_th**2 + 5 * x_th**3)


# Test: time evolution at fixed voltage, time in thermal time constants
def heating(V):
    return lambda t, T: dev.R * V * current(V, T, dev) - (T - dev.T0)


def runaway(t, T):
    return T[0] - 2 * dev.T0


runaway.terminal = True
below = solve_ivp(heating(0.98 * V_th), (0, 100), [dev.T0], events=runaway, rtol=1e-8)
above = solve_ivp(heating(1.02 * V_th), (0, 100), [dev.T0], events=runaway, rtol=1e-8)
assert below.status == 0 and below.y[0, -1] < T_th
assert above.status == 1
V_cold = 0.9 * V_th
T_cold = brentq(lambda T: heating(V_cold)(0, T), dev.T0, T_th, xtol=1e-12)
decay = solve_ivp(heating(V_cold), (0, 2), [T_cold + 0.01], rtol=1e-11, atol=1e-11)
rate_measured = np.log((decay.y[0, -1] - T_cold) / 0.01) / 2
rate_formula = barrier(V_cold, dev) * (T_cold - dev.T0) / (kB * T_cold**2) - 1
assert abs(rate_measured - rate_formula) < 1e-3

# Test: temperature-dependent prefactor
dev_n = dev._replace(n=1.5)
V_n, T_n, I_n = turnovers_by_sweep(dev_n)[0]
lhs_n = (barrier(V_n, dev_n) + 1.5 * kB * T_n) * (T_n - dev.T0)
assert abs(lhs_n / (kB * T_n**2) - 1) < 1e-5

# ---- sizes of neglected effects at threshold ----
field = V_th / thickness
eps = eps0 * eps_r
r_top = np.sqrt(q / (4 * np.pi * eps * field))   # distance of barrier top from centre
omega = np.sqrt(2 * q * field / (m_e * r_top))   # barrier-top frequency, free mass
x_tunnel = hbar * omega / (const.k * T_th)
assert x_tunnel < 2 * np.pi                      # parabolic-barrier factor is finite
tunnel_factor = (x_tunnel / 2) / np.sin(x_tunnel / 2)
V_tunnel = turnover_by_formula(dev._replace(G=dev.G * tunnel_factor))[0]
V_eps = turnover_by_formula(dev._replace(b=lowering_coefficient(eps_r / 2)))[0]
V_no_b, T_no_b, _ = turnover_by_formula(dev._replace(b=0.0))
kappa, mobility, breakdown, T_transition = 1.0, 1e-4, 3e8, 1100.0   # rough values, SI
inner_rise = V_th * I_th * thickness / (8 * kappa * area)
density = I_th * thickness / (V_th * area) / (q * mobility)
N_band = 2 * (m_e * const.k * T_th / (2 * np.pi * hbar**2)) ** 1.5
screening = np.sqrt(eps * kB * T_th / (q * density))

print(f"Film thickness {thickness*1e9:.0f} nm, diameter {diameter*1e9:.0f} nm")
print(f"Barrier E = {dev.E:.3f} eV; ambient T0 = {dev.T0:.0f} K")
print(f"Conductivity prefactor = {sigma0/100:.0f} S/cm; permittivity = {eps_r:.0f}")
print(f"Conductance prefactor G = {dev.G*1e3:.3f} mS; R = {dev.R:.1e} K/W")
print(f"Lowering coefficient b = {dev.b:.5f} eV/V^0.5")
print(f"Threshold voltage = {V_th:.4f} V (sweep: {V_sw:.4f} V)")
print(f"Threshold temperature = {T_th:.2f} K (sweep: {T_sw:.2f} K)")
print(f"Threshold current = {I_th*1e6:.2f} uA (sweep: {I_sw*1e6:.2f} uA)")
print(f"Threshold power = {V_th*I_th*1e6:.2f} uW; field = {field/1e8:.3f} MV/cm")
print(f"Barrier lowering = {dev.b*np.sqrt(V_th):.5f} eV; left = {delta_th:.5f} eV")
print(f"barrier*(T-T0) = {delta_th*(T_th-dev.T0):.4f} eV K")
print(f"kB*T^2 = {kB*T_th**2:.4f} eV K")
print(f"Sweep ratio barrier*(T-T0)/(kB T^2): lowered {ratio_lowered:.6f}")
print(f"Same ratio with the bare barrier E: {ratio_bare:.4f}")
print(f"x = kB T0/barrier = {x_th:.4f}; series to x^3 gives T = {T_series:.2f} K")
print(f"At T = 2 T0: V = {V_2T0:.4f} V, barrier = {barrier(V_2T0, dev):.4f} eV")
print(f"4 kB T0 = {4*kB*dev.T0:.4f} eV")
for I, V, T in curve:
    print(f"Curve: I = {I*1e6:.0f} uA, V = {V:.4f} V, T = {T:.1f} K")
print(f"Voltage minimum: V = {V_min:.4f} V, T = {T_min:.0f} K, I = {I_min*1e3:.3f} mA")
print(f"Rough metal-insulator transition temperature = {T_transition:.0f} K")
print(f"Without lowering (b = 0): V = {V_no_b:.3f} V, T = {T_no_b:.1f} K")
print(f"Random devices with / without turnover: {with_turnover} / {without_turnover}")
print(f"At 0.98 V_th: settles at {below.y[0,-1]:.1f} K")
print(f"At 1.02 V_th: passes 2 T0 after {above.t[-1]:.1f} thermal time constants")
print(f"At 0.90 V_th: steady T = {T_cold:.2f} K")
print(f"Rate there, per time constant: {rate_measured:.4f}, formula {rate_formula:.4f}")
print(f"Prefactor (T/T0)^1.5: V = {V_n:.4f} V, T = {T_n:.2f} K")
print(f"Barrier top at {r_top*1e9:.3f} nm; hbar*omega/(kB T) = {x_tunnel:.3f}")
print(f"Tunnelling factor (free mass) = {tunnel_factor:.3f}; V_th -> {V_tunnel:.4f} V")
print(f"Half the permittivity: V_th = {V_eps:.4f} V")
print(f"Rough thermal conductivity = {kappa:.1f} W/(m K)")
print(f"Centre-to-face temperature difference = {inner_rise:.1f} K")
print(f"Rough mobility = {mobility*1e4:.1f} cm2/Vs; density = {density/1e6:.2e} cm^-3")
print(f"Density / band density of states (free mass) = {density/N_band:.3f}")
print(f"Screening length = {screening*1e9:.2f} nm")
print(f"Field / rough breakdown field of {breakdown/1e8:.0f} MV/cm = {field/breakdown:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Film thickness 20 nm, diameter 100 nm
Barrier E = 0.250 eV; ambient T0 = 300 K
Conductivity prefactor = 300 S/cm; permittivity = 45
Conductance prefactor G = 11.781 mS; R = 1.0e+06 K/W
Lowering coefficient b = 0.08000 eV/V^0.5
Threshold voltage = 1.0650 V (sweep: 1.0650 V)
Threshold temperature = 370.73 K (sweep: 370.73 K)
Threshold current = 66.42 uA (sweep: 66.42 uA)
Threshold power = 70.73 uW; field = 0.532 MV/cm
Barrier lowering = 0.08256 eV; left = 0.16744 eV
barrier*(T-T0) = 11.8440 eV K
kB*T^2 = 11.8440 eV K
Sweep ratio barrier*(T-T0)/(kB T^2): lowered 1.000000
Same ratio with the bare barrier E: 1.4930
x = kB T0/barrier = 0.1544; series to x^3 gives T = 366.14 K
At T = 2 T0: V = 0.8700 V, barrier = 0.1754 eV
4 kB T0 = 0.1034 eV
Curve: I = 10 uA, V = 0.7610 V, T = 307.6 K
Curve: I = 30 uA, V = 1.0017 V, T = 330.1 K
Curve: I = 100 uA, V = 1.0490 V, T = 404.9 K
Curve: I = 300 uA, V = 0.8947 V, T = 568.4 K
Voltage minimum: V = 0.6490 V, T = 1793 K, I = 2.301 mA
Rough metal-insulator transition temperature = 1100 K
Without lowering (b = 0): V = 4.152 V, T = 339.8 K
Random devices with / without turnover: 279 / 112
At 0.98 V_th: settles at 343.8 K
At 1.02 V_th: passes 2 T0 after 17.7 thermal time constants
At 0.90 V_th: steady T = 322.44 K
Rate there, per time constant: -0.5701, formula -0.5701
Prefactor (T/T0)^1.5: V = 0.9831 V, T = 348.52 K
Barrier top at 0.775 nm; hbar*omega/(kB T) = 3.203
Tunnelling factor (free mass) = 1.602; V_th -> 0.9213 V
Half the permittivity: V_th = 0.8000 V
Rough thermal conductivity = 1.0 W/(m K)
Centre-to-face temperature difference = 22.5 K
Rough mobility = 1.0 cm2/Vs; density = 9.91e+18 cm^-3
Density / band density of states (free mass) = 0.288
Screening length = 2.83 nm
Field / rough breakdown field of 3 MV/cm = 0.177
ALL CHECKS PASSED
```
